# Diffusion-Limited Growth of Dopant Precipitates and the Three-Halves Law

## 1. The physical situation

An implanted layer can be left with more dopant dissolved in the crystal than the solubility allows at the next annealing temperature. During that anneal the excess leaves solution and collects in precipitates, where it no longer supplies carriers as dissolved dopant does. How fast is it lost at first?

Consider the case in which the precipitates are already present as tiny seeds and no new ones form. Their number is fixed, and each grows by collecting dopant that diffuses to it. The precipitated fraction then rises as $t^{3/2}$, within a window of time that the derivation will identify.

## 2. Model and definitions

There are $N$ equal spheres per unit volume, all of radius $R(t)$. Concentrations count dopant atoms per volume:

- $c_0$ is the initial dissolved concentration;
- $c_s$ is the solubility, taken as the concentration in the matrix at a precipitate surface;
- $c_p$ is the concentration inside a precipitate;
- $\bar c(t)$ is the mean concentration in the matrix between precipitates.

We take $c_s<c_0<c_p$. The diffusivity $D$ is constant, the crystal does not drift as precipitates grow, and atoms cross the interface without a barrier. Capillarity, which would make $c_s$ depend on $R$, is left out until Section 8. The supersaturation is measured by

$$S=\frac{c_0-c_s}{c_p-c_s},$$

and we assume $S\ll1$.

The precipitates fill the volume fraction $\phi=4\pi NR^3/3$. Conservation of dopant reads

$$c_0=\phi c_p+(1-\phi)\bar c .$$

The seeds' initial content is neglected. Solving for $\bar c$ and subtracting $c_s$ gives

$$\bar c-c_s=\frac{c_0-\phi c_p-(1-\phi)c_s}{1-\phi}
=\frac{(c_0-c_s)-\phi(c_p-c_s)}{1-\phi}.$$

Growth stops when $\bar c=c_s$, which happens at $\phi=S$. The natural precipitated fraction is therefore

$$F=\frac{\phi}{S},\qquad \bar c-c_s=(c_0-c_s)\frac{1-F}{1-\phi}. \tag{1}$$

$F$ runs from 0 to 1 and refers to the excess that can precipitate. The share of all dopant atoms held in precipitates is $\phi c_p/c_0=F\,Sc_p/c_0$. It differs from $F$ by a constant factor, so both follow the same power of time.

With $R_f$ the final radius, $\phi=S$ gives

$$R_f^3=\frac{3S}{4\pi N},\qquad F=\left(\frac{R}{R_f}\right)^3. \tag{2}$$

## 3. Growth rate of one sphere

When the radius increases by $dR$, a shell of volume $4\pi R^2dR$ changes from concentration $c_s$ to $c_p$. The required atoms, $(c_p-c_s)4\pi R^2dR$, arrive by diffusion. The inward flux at the surface is $+D\,\partial c/\partial r$, because $c$ increases outward. Hence

$$(c_p-c_s)\frac{dR}{dt}=D\left.\frac{\partial c}{\partial r}\right|_{r=R}. \tag{3}$$

For $S\ll1$ many matrix volumes must be drained to fill one precipitate volume, so the surface moves slowly. We therefore use the steady diffusion field around a sphere of the current radius; Section 6 finds the error. In a steady field $r^2\,\partial c/\partial r$ is independent of $r$, so $c=a+b/r$. The conditions $c(R)=c_s$ and $c\to\bar c$ far away give

$$c(r)=\bar c-(\bar c-c_s)\frac Rr,\qquad
\left.\frac{\partial c}{\partial r}\right|_R=\frac{\bar c-c_s}{R}.$$

Insert this in (3), and use (1) for $\bar c-c_s$:

$$R\frac{dR}{dt}=D\,\frac{\bar c-c_s}{c_p-c_s}=DS\,\frac{1-F}{1-\phi}\simeq DS(1-F). \tag{4}$$

Since $\phi\le S$, dropping $1-\phi$ changes the rate by a relative amount of order $S$ at most.

## 4. The three-halves law

At early times $F\ll1$, and (4) becomes $d(R^2)/dt=2DS$. With seed radius $R_0$,

$$R^2=R_0^2+2DSt. \tag{5}$$

Once $2DSt\gg R_0^2$, the seed is forgotten and $R=\sqrt{2DSt}$. Cubing and dividing by $R_f^3$ gives

$$\boxed{F=\left(\frac t\tau\right)^{3/2},\qquad \tau=\frac{R_f^2}{2DS}} \tag{6}$$

The power has a simple origin. A larger sphere has a gentler gradient, proportional to $1/R$, so its radius grows as $t^{1/2}$. The stored dopant is proportional to volume, hence to the cube of that.

Using (2) to remove $R_f$ displays the parameters:

$$F=\frac{4\pi N}{3S}(2DSt)^{3/2}=\frac{4\pi N}{3}\,S^{1/2}(2Dt)^{3/2}. \tag{7}$$

At fixed $S$, $D$ and $t$, the early fraction is proportional to the number of precipitates.

**What "initially" means.** Equation (6) needs

$$\frac{R_0^2}{2DS}\ll t\ll\tau .$$

Before this window the seed matters. Put $x=t/\tau$ and $x_0=(R_0/R_f)^2$. Then (5) gives $F=(x+x_0)^{3/2}$, and for $x\ll x_0$

$$F-F_0\simeq\tfrac32x_0^{1/2}x ,$$

where $F_0=x_0^{3/2}$. In the steady field, the first increase from a finite seed is thus linear in time. If the matrix around the seed starts uniform, a transient comes first: for $t\ll R_0^2/D$ the surface flux varies as $t^{-1/2}$ and the increase as $t^{1/2}$. The three-halves law starts when the sphere has outgrown its seed.

**Why the number must be fixed.** Suppose instead that seeds appear at a constant rate from $t=0$. Those born at $t'$ contribute in proportion to $(t-t')^{3/2}$, and the total varies as

$$\int_0^t(t-t')^{3/2}dt'=\tfrac25t^{5/2}.$$

The exponent then becomes $5/2$ while depletion is small.

## 5. Depletion of the matrix

To follow the end of the window, keep the factor $1-F$. With $u=R/R_f$ and $x=t/\tau$, equation (4) is

$$\frac{d(u^2)}{dx}=1-u^3. \tag{8}$$

For small $x$, put $s=u^2$. To lowest order $s=x$; inserting this on the right gives $ds/dx\simeq1-x^{3/2}$, so $s\simeq x-\frac25x^{5/2}$. Since $F=s^{3/2}$,

$$F\simeq x^{3/2}\left(1-\tfrac25x^{3/2}\right)^{3/2}
\simeq x^{3/2}\left(1-\tfrac35x^{3/2}\right). \tag{9}$$

The slope on a log-log plot is then

$$\frac{d\ln F}{d\ln t}\simeq\frac32-\frac9{10}x^{3/2}.$$

In this steady model, depletion lowers the apparent exponent by about $0.9F$ while $F$ is small.

Equation (8) can also be integrated in full. From a negligible seed,

$$x=\int_0^u\frac{2v\,dv}{1-v^3},\qquad
\frac v{1-v^3}=\frac13\left[\frac1{1-v}+\frac{v-1}{1+v+v^2}\right].$$

The partial fractions are correct because $(1+v+v^2)-(1-v)^2=3v$. Write $v-1=\frac12(2v+1)-\frac32$ in the second term. Its first part integrates to a logarithm and its second to an arctangent, giving

$$x=\frac13\ln\frac{1+u+u^2}{(1-u)^2}-\frac2{\sqrt3}\left[\arctan\frac{2u+1}{\sqrt3}-\frac\pi6\right]. \tag{10}$$

The $\pi/6$ makes $x=0$ at $u=0$. One chooses $u$, finds the time from (10), and obtains $F=u^3$.

Near the end, put $u=1-\epsilon$. Equation (8) becomes $-2\,d\epsilon/dx\simeq3\epsilon$, so $1-F\simeq3\epsilon\propto e^{-3x/2}$. In the steady model the power law thus turns into an exponential approach to equilibrium. At finite $S$ the overlap of diffusion fields, treated in Section 6, makes this approach faster, by about a factor of two in the example of Section 7 if the precipitates are evenly spaced, and by less if they are placed at random.

## 6. How good is the steady field?

**An isolated sphere.** While the diffusion fields of neighbours do not yet meet, the moving-boundary problem can be solved without the steady-field assumption. Try $c=f(\eta)$ with $\eta=r/(2\sqrt{Dt})$. The diffusion equation becomes

$$f''+\frac2\eta f'=-2\eta f',\qquad\text{so}\qquad f'\propto\frac{e^{-\eta^2}}{\eta^2}.$$

Integrating by parts from $\eta$ to infinity defines

$$G(\eta)=\int_\eta^\infty\frac{e^{-y^2}}{y^2}dy=\frac{e^{-\eta^2}}\eta-\sqrt\pi\,\mathrm{erfc}\,\eta .$$

Let the surface lie at constant $\eta=\lambda$, which means $R=2\lambda\sqrt{Dt}$. The solution that tends to $c_0$ far away and equals $c_s$ at the surface is

$$c=c_0-(c_0-c_s)\frac{G(\eta)}{G(\lambda)}.$$

Now $dR/dt=\lambda\sqrt{D/t}$, and $G'=-e^{-\eta^2}/\eta^2$. Condition (3) becomes

$$(c_p-c_s)\lambda\sqrt{\frac Dt}=\frac{D}{2\sqrt{Dt}}\,(c_0-c_s)\frac{e^{-\lambda^2}}{\lambda^2G(\lambda)} .$$

The time cancels, which confirms the assumed form. Rearranging gives $2\lambda^3e^{\lambda^2}G(\lambda)=S$, or

$$2\lambda^2\left[1-\sqrt\pi\,\lambda e^{\lambda^2}\mathrm{erfc}\,\lambda\right]=S. \tag{11}$$

The exponent $3/2$ therefore holds for an isolated sphere at any $S$ between 0 and 1, not just in the steady approximation. The prefactor changes. The growth rate of $R^2$ is $4\lambda^2D$ instead of $2DS$, a ratio

$$\frac{2\lambda^2}S\simeq1+\sqrt{\frac{\pi S}2}\qquad(S\ll1),$$

found by inserting $\lambda\simeq\sqrt{S/2}$ in the bracket of (11). The gradient in a young diffusion field is steeper than in the steady one. Because the correction goes as $\sqrt S$, it can matter even when $S$ is a few per cent.

**Overlapping fields.** Give each precipitate a spherical cell of radius $L$, with $4\pi NL^3/3=1$ and no flux through its outer surface. Equation (2) then gives $R_f=LS^{1/3}$. Fields meet when $Dt$ is of order $L^2$, and

$$\frac{L^2}{D}=2S^{1/3}\tau .$$

For very small $S$ this comes early in the growth. Afterwards the matrix drains at a nearly uniform rate. A field with uniform $\nabla^2c$, the right surface value and no flux at $L$ is

$$c-c_s=A\left[\frac1R-\frac1r-\frac{r^2-R^2}{2L^3}\right].$$

For $R\ll L$ the cell averages are $\langle1/r\rangle=3/(2L)$ and $\langle r^2\rangle=3L^2/5$. Thus

$$\bar c-c_s\simeq\frac AR\left[1-\frac{3R}{2L}-\frac{3R}{10L}\right]=\frac AR\left[1-\frac{9R}{5L}\right].$$

The surface gradient is $A/R^2$ to this order, so the rate in (4) is multiplied by

$$\frac1{1-9R/(5L)} . \tag{12}$$

The mean includes the depleted zone near the sphere, so for a given mean the outer matrix is richer and drives faster growth. Since $R/L\le S^{1/3}$, this correction also vanishes as $S\to0$. The cell stands for evenly spaced precipitates. For randomly placed ones the corresponding factor is close to $1+\sqrt{3\phi}$ at small $\phi$, which is much nearer to one: at $R/L=0.15$ it is about $1.1$, against $1.38$ from (12). Equation (6) is the early law in that limit.

The full diffusion equation in a cell, with a moving surface, tests these statements. For $S=10^{-5}$ the mean exponent between $t/\tau=0.02$ and $0.10$ is $1.490$, and at $t/\tau=0.05$ the ratio $F/(t/\tau)^{3/2}$ is $1.006$. These values include a starting seed of radius $0.01R_f$; without it they are $1.493$ and $1.003$. For $S=10^{-3}$, growth with factor (12) reproduces the full result for $F$ to within 1.3% of its value at $Dt/L^2=1$ and $3$.

## 7. Worked example: phosphorus in silicon

Take silicon with phosphorus dissolved above its solubility, annealed at 1173 K, where SiP precipitates can form. Rough values are $c_0=1\times10^{21}$, $c_s=3\times10^{20}$ and $c_p=2.5\times10^{22}$ cm$^{-3}$, with an effective $D=1\times10^{-14}$ cm$^2$/s. These are illustrative inputs: $3\times10^{20}$ cm$^{-3}$ is close to the reported limit of electrically active phosphorus at this temperature, the reported solubility against SiP is nearer $5\times10^{20}$ cm$^{-3}$, and reported diffusivities at such doping can be several times larger, which shortens $\tau$ in proportion. The density $N=3\times10^{15}$ cm$^{-3}$ is a chosen round number. Then

$$S=\frac{7.0\times10^{20}}{2.47\times10^{22}}=0.0283,$$

$$L=\left(\frac3{4\pi N}\right)^{1/3}=43.0\ \text{nm},\qquad R_f=LS^{1/3}=13.1\ \text{nm},$$

$$\tau=\frac{(13.11\times10^{-7})^2}{2(10^{-14})(0.02834)}\ \text{s}\simeq3030\ \text{s}.$$

After 600 s, $t/\tau=0.198$. The power law gives $R=5.8$ nm and $F=0.198^{3/2}=0.088$; the depletion formula (10) gives $0.083$. With the latter, $\phi=0.083\times0.0283=0.0024$. Precipitates hold $\phi c_p/c_0=5.9\%$ of all phosphorus, and $9.4\times10^{20}$ cm$^{-3}$ remains dissolved on average. This is an upper bound on the electron density supplied by the phosphorus, reached only if every dissolved atom is an ionized donor. In annealed silicon the electron density tends to saturate near $3\times10^{20}$ cm$^{-3}$ at this temperature, the rest of the dissolved phosphorus being inactive.

The full cell solution grows faster:

| $t$ (s) | $F$, law (6) | $F$, formula (10) | $F$, full cell |
|---:|---:|---:|---:|
| 60 | 0.0028 | 0.0028 | 0.0040 |
| 300 | 0.031 | 0.031 | 0.044 |
| 600 | 0.088 | 0.083 | 0.123 |
| 1800 | 0.46 | 0.35 | 0.54 |

At 60 s, $\sqrt{Dt}=7.7$ nm is well below $L$, and the isolated-sphere solution applies. Equation (11) gives $2\lambda^2/S=1.26$, so $F$ exceeds the steady law by $1.26^{3/2}=1.41$. This predicts $0.0039$, against $0.0040$ for the cell; the small difference comes from the seed of radius $0.01R_f$ used to start the cell solution.

The mean exponent of the cell solution from 60 to 600 s is $1.495$ ($1.498$ without the seed), although the fields overlap and the matrix depletes by the end. Two effects nearly compensate. At 600 s, $R/L=(SF)^{1/3}=0.15$; depletion multiplies the rate of $R^2$ by $1-F=0.88$, while (12) multiplies it by about $1.38$. The product, $1.21$, is close to the rate of the cell solution at that time, $1.23$, and to the early value $1.26$; factor (12) is only approximate here, because $Dt/L^2$ is still about $0.3$. This compensation belongs to evenly spaced precipitates; for random positions the overlap factor is smaller. An exponent near $3/2$ here does not show that the steady prefactor is accurate: at 600 s formula (10) is low by about a third relative to the full cell result.

## 8. What the real material changes

**Capillarity.** A curved interface raises the equilibrium concentration. For an ideal neutral solute it becomes $c_s e^{\ell/R}$, with $\ell=2\gamma/(c_pk_BT)$, since $1/c_p$ is the precipitate volume per dopant atom. A rough interface energy $\gamma=0.3$ J/m$^2$ gives $\ell=1.5$ nm. Setting $c_se^{\ell/R}=c_0$ gives the critical radius $\ell/\ln(c_0/c_s)=1.2$ nm, below which a sphere shrinks.

For such a neutral solute, a seed of critical size needs about 27 s just to double its $R^2$ by law (5). The window before $\tau$ is therefore limited, and the 60 s entries above belong to the ideal case of much smaller seeds. Starting from $1.1$ times the critical radius, the steady growth equation gives $F=0.054$ at 600 s with capillarity and $0.090$ without it. For an ionized donor with nondegenerate electrons the same $\gamma$ has a weaker effect: at $n\simeq c$ the driving force contains $\ln(cn)=2\ln c$, which halves $\ell$. The electrons of this example are degenerate, and the effect is weaker still: $\ell$ is divided by the factor $1+d\eta/d\ln n$ explained below, here 2.5 to 3.4. The critical radius then falls to about 0.4 nm and the 27 s to about 3 s. A seed of that size holds fewer than ten dopant atoms, and a smooth sphere is only a rough guide to it.

**Diffusivity.** If $D$ depends on $c$, the steady flux is set by $\int_{c_s}^{c_0}D(c)\,dc$, because $r^2D\,\partial c/\partial r$ is constant. For $D\propto c^2$, the average relative to $D(c_0)$ is

$$\frac{1-(c_s/c_0)^3}{3(1-c_s/c_0)}=\frac{0.973}{2.1}=0.463 .$$

If the quoted $D$ applied at $c_0$ alone, the early $F$ of the steady law would fall by the factor $0.463^{3/2}=0.32$; at the $S$ of this example the young diffusion field makes the fall slightly larger, to a factor of $0.29$. The exponent survives, because the average does not depend on $R$.

The electric field of the electrons acts the other way. When the electrons are in equilibrium among themselves, so that their Fermi level is flat while the donors diffuse, the donor flux is $-D\,\nabla c\,(1+d\eta/d\ln n)$, where $\eta$ is the Fermi level above the band edge in units of $k_BT$ and $n\simeq c$. For a parabolic band with a rough density-of-states mass of $1.1\,m_e$, the bracket is $2.5$ at $c_s$ and $3.4$ at $c_0$. These values, and the 0.4 nm critical radius above, assume full ionization; where part of the dissolved phosphorus is inactive, $n<c$ and they no longer apply as they stand. The example's effective $D$ is meant to include this factor; a diffusivity that excludes it must be multiplied by it.

**Shape, layer and interface.** A prolate spheroid (an ellipse turned about its long axis) that keeps a length three times its width collects dopant 11% faster than a sphere of equal volume, which raises the early $F$ by 17%. From a uniformly doped 200 nm layer, diffusion through the inner face removes 6.9% of the dopant in 600 s if precipitation is ignored.

An interface barrier matters when $R$ is not large compared with $D/k$, where $k$ is the interface transfer velocity. Equating $k(c_a-c_s)$ to the diffusive supply $D(\bar c-c_a)/R$, with $c_a$ the actual surface concentration, reduces the rate by $1/[1+D/(kR)]$ for $S\ll1$. If $D/k$ is one atomic length, $0.34$ nm, the reduction at $R=5.8$ nm is about 6%. If instead $D/k\gg R$, then $R$ grows linearly and $F\propto t^3$.

**Reading the estimate.** Real SiP precipitates need not be equal spheres, and their number can change through nucleation and coarsening. The assumed $N$ carries directly into the result: by (7), ten times more precipitates give ten times the early $F$ at fixed $S$, $D$ and $t$. The example thus sets a scale of minutes to an hour for these inputs, not a prediction for a particular wafer. The exponent is less sensitive than the prefactor, provided the number is fixed, the seeds have been outgrown, capillarity is weak, diffusion limits the growth and the matrix is still little depleted. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
temperature                        1173 K
initial dissolved c0               1.00e+21 cm^-3
solubility cs                      3.00e+20 cm^-3
precipitate concentration cp       2.50e+22 cm^-3
diffusivity D                      1.0e-14 cm2/s
precipitate density N              3.0e+15 cm^-3
supersaturation S                  0.02834
cell radius L                      43.01 nm
final radius Rf                    13.11 nm
time scale tau                     3034 s
t (s): R law (nm), F law, F depletion formula, F full cell
   60: 1.84, 0.00278, 0.00278, 0.00395
  300: 4.12, 0.03109, 0.03052, 0.04391
  600: 5.83, 0.08794, 0.08349, 0.12344
 1800: 10.10, 0.45695, 0.35446, 0.53623
at 600 s, depletion formula:
  precipitate volume fraction      0.00237
  share of all dopant precipitated 0.0592
  mean dissolved concentration     9.431e+20 cm^-3
small-S test, S                    1e-05
  exponent, t/tau 0.02 to 0.10     1.4898
  F/(t/tau)^1.5 at t/tau = 0.05    1.0056
example exponent, 60 to 600 s      1.4947
depletion coefficient              0.5997
similarity constant lambda         0.13349
exact/steady R^2 rate, isolated    1.2575
isolated-sphere F at 60 s          0.00392
overlap formula, S = 1e-03: error 1.21 %
neglected effects at 600 s:
  full cell F / depletion formula  1.479
  interface energy                 0.3 J/m2
  capillary length                 1.48 nm
  critical radius                  1.23 nm
  seed time Rcrit^2/(2DS)          26.7 s
  F from 1.1 Rcrit, capillarity    0.0544
  F from 1.1 Rcrit, none           0.0901
  D~c^2: rate factor               0.463
  D~c^2: early F factor            0.315
  electron mass (density of states) 1.1 m_e
  band density Nc                  2.24e+20 cm^-3
  field factor on D at cs          2.46
  field factor on D at c0          3.42
  length/width 3: rate factor     1.113
  length/width 3: early F factor  1.173
  layer thickness                  200 nm
  dopant lost from layer           6.9 %
  atomic length cp^(-1/3)          0.34 nm
```
